# When Do Spherical Pores Form a Connected Network?

## Problem

A porous SiO₂ film contains equal spherical pores of diameter $D$.

1. The pore centres are placed independently and uniformly, so pores may overlap. Show that the threshold for an unbounded connected pore network lies between two finite, nonzero densities, and estimate the porosity at which the network appears.
2. The pores are instead kept from overlapping. Must they connect at that same porosity?
3. For $D=2.0$ nm in a film 100 nm thick, how far do leaking walls, narrow throats, a spread of pore sizes and finite sample size move the answer?

## Solution

### Density, porosity and threshold

Let $n$ be the number of centres per unit volume, and define

$$\eta=\frac{\pi D^3}{6}\,n .$$

This is the total pore volume per unit volume, with overlaps counted repeatedly. A point stays solid if no centre lies within $D/2$ of it. The number of centres in that ball is Poisson distributed with mean $\eta$, so the porosity, or covered volume fraction, is

$$\phi=1-e^{-\eta}.$$

Two pores overlap when their centres are closer than $D$. The mean number of pores overlapping a given one is therefore $n\,4\pi D^3/3=8\eta$.

At fixed $D$, a higher density can be made by adding independent pores to a lower-density sample. This removes no connection, so the probability of an infinite cluster cannot fall as $\eta$ rises. Let $\eta_c$ be the density below which this probability is zero and above which it is positive.

### A lower bound

Put one pore at the origin; because placements are independent, this does not alter the statistics of the others. Each pore in its cluster can be reached by a chain with the fewest links. In such a chain, next-nearest members do not overlap, since otherwise a shorter chain would exist. Counting all chains with this property can only overcount the cluster.

Write successive steps, in units of $D$, as vectors $\mathbf u_i$ with $|\mathbf u_i|<1$. The restriction is $|\mathbf u_i+\mathbf u_{i+1}|>1$. Each step contributes a factor $8\eta$, so the expected number of $m$-step chains is

$$E_m=(8\eta)^mM_m,$$

where $M_m$ is the probability that $m$ independent vectors, uniform in the unit ball, obey all the restrictions.

To bound $M_m$, fix a step of length $r$ and average over the next step, of length $s$. With $c$ the cosine of the angle between them, the restriction reads

$$r^2+s^2+2rsc>1 .$$

Since $c$ is uniform on $[-1,1]$, the allowed fraction is

$$\frac12\left[1-\frac{1-r^2-s^2}{2rs}\right]=\frac{(r+s)^2-1}{4rs}$$

for $r+s>1$, and zero otherwise. The length $s$ has probability density $3s^2$. Adding one step therefore acts on a function $f$ as

$$(Kf)(r)=\frac{3}{4r}\int_{1-r}^{1}s f(s)\left[(r+s)^2-1\right]ds,$$

and $M_m=\langle K^{m-1}1\rangle$, with $\langle f\rangle=3\int_0^1r^2f\,dr$.

The integrals needed are $I_k=\int_{1-r}^1s^k[(r+s)^2-1]ds$. Set $b=1-r$ and $s=b+w$. The bracket becomes $(1+w)^2-1=2w+w^2$, with $0<w<r$. Define

$$J_k=\int_0^r w^k(2w+w^2)\,dw=\frac{2r^{k+2}}{k+2}+\frac{r^{k+3}}{k+3}.$$

Expanding $(b+w)^k$ and collecting powers of $r$ gives

$$\begin{aligned}
I_1&=bJ_0+J_1=r^2-\frac{r^4}{12},\\
I_2&=b^2J_0+2bJ_1+J_2=r^2-\frac{r^3}{3}+\frac{r^5}{30},\\
I_3&=b^3J_0+3b^2J_1+3bJ_2+J_3\\
&=r^2-\frac{2r^3}{3}+\frac{r^4}{4}-\frac{r^6}{60}.
\end{aligned}$$

The first integral gives $K1=3I_1/(4r)=3r/4-r^3/16$.

Now choose the positive function $f=r-4r^2/15$. Then

$$\begin{aligned}
Kf&=\frac{3}{4r}\left(I_2-\frac4{15}I_3\right)\\
&=\frac{11r}{20}-\frac{7r^2}{60}-\frac{r^3}{20}+\frac{r^4}{40}+\frac{r^5}{300}.
\end{aligned}$$

Compare this with $9f/16=9r/16-3r^2/20$. The difference is $\frac9{16}f-Kf=r\,g(r)$, where

$$g=\frac1{80}-\frac r{30}+\frac{r^2}{20}-\frac{r^3}{40}-\frac{r^4}{300}.$$

Its derivative can be written as

$$g'=-\frac3{40}\left(r-\frac23\right)^2-\frac{r^3}{75}<0\qquad(0<r\le1).$$

Thus $g$ is smallest at $r=1$, where $g=1/1200>0$. Hence $Kf<9f/16$ throughout $0<r\le1$.

Also $K1\le3r/4$ and $f\ge11r/15$, so $K1\le(45/44)f$. The operator $K$ has a nonnegative kernel and preserves inequalities. For $m\ge2$,

$$M_m\le\frac{45}{44}\left(\frac9{16}\right)^{m-2}\langle f\rangle,
\qquad \langle f\rangle=\frac34-\frac4{25}=\frac{59}{100}.$$

The sum of the $E_m$ converges when $8\eta\cdot9/16<1$, or $\eta<2/9$. The mean cluster size is then finite, which excludes an infinite cluster. Therefore

$$\eta_c\ge\frac29,\qquad \phi_c\ge1-e^{-2/9}>0.199.$$

### An upper bound

Take one slab of height $h$ and divide it into hexagonal prisms of side $a$. In two adjacent hexagons, the farthest corners differ by $2\sqrt3\,a$ along the line of centres and by $a$ across it, a distance $\sqrt{13}\,a$. If

$$13a^2+h^2=D^2,$$

any two pores centred in adjacent cells overlap, apart from limiting positions of zero probability. The cell volume is

$$V=\frac{3\sqrt3}{2}a^2h=\frac{3\sqrt3}{26}h(D^2-h^2).$$

Setting $dV/dh=0$ gives $h=D/\sqrt3$ and $V=D^3/13$. A cell contains no centre with probability $q=e^{-nD^3/13}$.

Consider a large finite patch $B$ of cells. If every cluster of occupied cells touching $B$ is finite, a closed circuit of empty cells surrounds $B$. The circuit is connected because three hexagons meet at each corner, so successive cells along an outer boundary share an edge.

Choose the shortest such circuit. It has no chord, meaning no contact between nonconsecutive cells, since a chord would leave a shorter circuit around $B$. After the first step, a chordless path cannot return to the previous cell or enter either of the two cells adjacent to both the previous and present ones. Three of the six choices remain.

A circuit of $m$ cells around $B$ crosses a fixed ray within $m$ cells of the centre. There are thus at most $m\cdot6\cdot3^{m-2}$ such circuits, and the expected number that are empty is at most

$$\sum_{m\ge m_B}\frac{2m}{3}(3q)^m .$$

The least length $m_B$ grows with $B$. For $q<1/3$ the sum can be made smaller than one, so with positive probability no blocking circuit exists and an infinite cluster does. The condition is $nD^3/13>\ln3$, which gives

$$\eta_c\le\frac{13\pi}{6}\ln3<7.48,\qquad \phi_c<0.9995.$$

Together, the two bounds prove that the threshold lies at a finite, nonzero density. The interval between them is too wide to locate it.

### Estimating the threshold

The location was estimated by simulation in periodic cubes of side $L$. For each set of random centres, $D$ was increased until a cluster closed on itself around the cube. To detect this along one axis, the cube was given two copies, and a link crossing the boundary on that axis switched copies. A pore joined to its own second copy belongs to a winding cluster. The three axes gave three threshold values of $\eta$ per cube.

| Mean pores | Cubes | $L/D$ at $\eta_c$ | Mean threshold | Spread $\sigma$ |
|---|---|---|---|---|
| 800 | 260 | 10.7 | 0.3617 | 0.0332 |
| 2500 | 130 | 15.6 | 0.3555 | 0.0203 |
| 8000 | 50 | 23.0 | 0.3516 | 0.0132 |

The extrapolation assumes standard scaling: near $\eta_c$, finite size matters through the ratio of $L$ to a correlation length proportional to $|\eta-\eta_c|^{-\nu}$. Both the offset of the mean threshold and its spread then vary as $L^{-1/\nu}$ at leading order. Eliminating $L$ gives

$$\text{mean threshold}=\eta_c+A\sigma .$$

A weighted straight-line fit gives $A=0.50$ and, at $\sigma=0$,

$$\eta_c=0.345\pm0.002 .$$

The error is statistical, obtained by resampling the cubes; it does not include corrections to leading-order scaling. Since $d\phi/d\eta=1-\phi$, the porosity is

$$\phi_c=1-e^{-0.3451}=0.292\pm0.002 .$$

The network therefore forms near 29 percent porosity. Face-to-face connection in open cubes of side $30D$ brackets this estimate: none of three cubes connected at $\eta=0.28$, and all three did at $\eta=0.40$. The largest cluster held on average 1.4 percent of the pores in the first case and 68 percent in the second.

### Pores that do not overlap

These pores need not connect at 29 percent. A face-centred cubic array is a counterexample. Its cubic cell, of side $a_0$, contains four pores, and nearest centres are $\ell=a_0/\sqrt2$ apart. Hence

$$\phi=\frac{4(\pi D^3/6)}{a_0^3}=\frac{\pi}{3\sqrt2}\left(\frac D\ell\right)^3 .$$

The wall between nearest pores is

$$\ell-D=D\left[\left(\frac{\pi}{3\sqrt2\,\phi}\right)^{1/3}-1\right].$$

It is positive for every $\phi<\pi/(3\sqrt2)\approx0.74$. With $D=2.0$ nm, the wall is 0.73 nm at the threshold porosity found above and 0.28 nm at 50 percent. Every pore is closed in both cases.

Disorder alone does not open them either. Nonoverlapping pores were placed one after another at random, with every overlapping trial rejected, in five periodic cubes of 800 pores at $\phi=0.292$. They formed a winding network only if walls up to about 0.23 nm were counted as open. The scatter between cubes was 0.01 nm, and this value was not extrapolated to infinite size.

### Corrections for 2 nm pores

At threshold the overlapping pores have density

$$n=\frac{6\eta_c}{\pi D^3}=\frac{0.3451}{4.19\ \text{nm}^3}=0.082\ \text{nm}^{-3},$$

or $8.2\times10^{19}$ cm⁻³.

**Leaking walls.** If walls thinner than $\delta$ leak, two pores connect when their centres are closer than $D+\delta$. The threshold condition becomes $\pi n(D+\delta)^3/6=\eta_c$. For $\delta=0.2$ nm, the density defined with the true diameter is

$$\eta=\eta_c\left(\frac{D}{D+\delta}\right)^3=0.3451\left(\frac{2.0}{2.2}\right)^3=0.259,$$

so the threshold porosity falls to 0.228.

**Narrow throats.** Two pores with centres $d$ apart meet in a circle of diameter

$$2\sqrt{(D/2)^2-(d/2)^2}=\sqrt{D^2-d^2}.$$

A rigid spherical molecule of diameter $m$ can pass if $d\le\sqrt{D^2-m^2}$. Replacing the connection distance $D$ by this shorter one gives a density sufficient for a network open to the molecule:

$$\eta=\eta_c\left(\frac{D^2}{D^2-m^2}\right)^{3/2}.$$

For $m=0.3$ nm this is $0.3451(4.00/3.91)^{3/2}=0.357$, or a porosity of 0.300. Where three or more throats of one pore overlap, they can merge into an opening wider than any of them. The molecule's true threshold may therefore be lower, though not below $\eta_c$.

**Size spread.** Pore diameters were drawn uniformly between 0.7 and 1.3 times their mean. At a fixed mean of 2500 pores per cube, the threshold porosity moved by $+0.0015\pm0.0020$ relative to equal pores. No shift was resolved.

**Finite size.** A power-law fit to the spreads in the table gives $\sigma\propto(L/D)^{-1.2}$. Extrapolated to a cube of side 100 nm, where $L/D=50$, it gives a porosity spread of 0.004. This describes winding in a periodic cube; the spread for connection between the open faces of a sample was not calculated. A wide film offers many places for a path through its thickness, so its first path can appear at a lower porosity.

| Arrangement, $D=2.0$ nm | Porosity | Network |
|---|---|---|
| Overlapping, walls below 0.2 nm leak | 0.228 | threshold |
| Overlapping, sealed walls | 0.292 | threshold |
| Overlapping, 0.3 nm molecule passes | 0.300 | sufficient |
| Random isolated, sealed walls | 0.292 | none |
| Ordered isolated, sealed walls | 0.50 | none |

### Comparison with a real film

A pore diameter of 2 nm, a thickness of 100 nm and porosities of some tens of percent are rough typical values for porous SiO₂ dielectrics. For the values chosen here, leaking walls matter more than narrow throats: they lower the threshold porosity by about 0.06, while the passage of a 0.3 nm molecule raises it by less than 0.01. Larger molecules may change this order: for $m=1.0$ nm the throat formula gives a sufficient porosity of 0.41, although merged throats may make the actual threshold lower. The lowering in a wide film of finite thickness was not calculated, so it is not ranked here; it need not be small. A wall of 0.2 nm is comparable with an interatomic distance, so a smooth spherical boundary is only a rough description there.

Real films can also depart from independent placement. Pore-forming material may cluster or repel, and pores may collapse or merge during processing. The isolated arrangements show that keeping pores apart can remove the network altogether at the same porosity; the effect of clustering was not calculated.

The 29 percent figure can therefore guide film design when pores are nearly equal, placed independently, free to overlap, otherwise separated by sealed walls, and much wider than any molecule that has to pass. If walls thinner than 0.2 nm leak between 2 nm pores, the corresponding figure is about 23 percent. Both figures mark the onset of a network in the bulk; neither guarantees that a wide film of finite thickness has no path through it at a lower porosity. Outside these conditions, connectivity has to be established separately from porosity.
